# Infrared area of a dilute local mode and its deuterium ratio: a numerical check

```python
"""
Result under test: the infrared absorption area of a dilute local mode is
    integral alpha d(omega) = 2 pi^2 N q^2 / (3 n c m)   (atomic units),
so replacing H by D multiplies it by m_H/m_D when host nuclei are immobile.
N: centres per volume; q: effective charge of the mode; m: moving mass;
n: host refractive index; c: speed of light; 1/3: cubic orientation average.
The example is an O-H stretch in In2O3 with rough typical or round inputs.
"""
import itertools
import numpy as np
from scipy import constants as sc

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
ANGSTROM = 1e-10 / BOHR                     # one angstrom in bohr
C_AU = 1 / sc.fine_structure
M_H = sc.m_p / sc.m_e
M_D = sc.physical_constants["deuteron mass"][0] / sc.m_e
M_O = 16.0 * sc.atomic_mass / sc.m_e
HC_EV_CM = sc.h * sc.c / sc.e * 100

# Rough or round inputs of the example
line_h = 0.41             # eV, H fundamental
anh_h = 0.010             # eV, Morse quantum a^2/(2m) for H
index = 1.9
charge = 0.3              # e
density_cm3 = 1e18
width = 0.001             # eV, full width at half maximum
oxygen_energy = 0.05      # eV, oxygen against a rigid lattice
oxygen_charge = -2.0      # e, large-charge bracket
carrier_mass = 0.2        # electron masses
mobility = 100.0          # cm2/Vs
temperature = 300.0       # K
dipole_curvature = 1.0    # 1/angstrom, relative to the first derivative


def area_formula(mass, density):
    """Absorption area in eV/cm for a density in cm^-3."""
    n_au = density * 1e6 * BOHR**3
    area = 2 * np.pi**2 * n_au * charge**2 / (3 * index * C_AU * mass)
    return area * HARTREE / (BOHR * 100)


def area_from_index(mass, energy, density):
    """Integrate absorption from the full complex index, in SI units."""
    w0, gamma = energy * sc.e / sc.hbar, width * sc.e / sc.hbar
    start, count = np.arctan(-2 * w0 / gamma), 400000
    step = (np.pi / 2 - start) / count
    theta = start + (np.arange(count) + 0.5) * step
    w = w0 + gamma / 2 * np.tan(theta)
    strength = density * 1e6 * (charge * sc.e)**2
    strength /= 3 * sc.epsilon_0 * mass * sc.m_e
    eps = index**2 + strength / (w0**2 - w**2 - 1j * gamma * w)
    alpha = 2 * w * np.sqrt(eps).imag / sc.c
    area = np.sum(alpha * gamma / 2 / np.cos(theta)**2) * step
    return area * sc.hbar / sc.e / 100, alpha.max() / 100


def solve_grid(mass, grid, potential):
    """Levels and states on a uniform sinc grid."""
    h = grid[1] - grid[0]
    d = np.arange(len(grid))[:, None] - np.arange(len(grid))[None, :]
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi**2 / 6,
                       np.where(d % 2 == 0, 1.0, -1.0) / safe**2)
    ham = kinetic / (mass * h**2) + np.diag(potential)
    levels, states = np.linalg.eigh(ham)
    return ham, levels, states


# Effective charge: force per field equals dipole per displacement
sites = np.array([[2.5, 0.5, 3], [-3, 1, 2], [0, -4, -1], [1, 3.5, -3.5]])
polarizabilities = np.array([3.0, 4.0, 5.0, 2.0])
bare_charge = 1.0


def cluster(u, field):
    """Total dipole and force along z for a charge among polarizable atoms."""
    matrix, rhs = np.zeros((12, 12)), np.zeros(12)
    d = sites - np.array([0, 0, u])
    r = np.linalg.norm(d, axis=1)
    for i in range(4):
        si = slice(3 * i, 3 * i + 3)
        matrix[si, si] = np.eye(3) / polarizabilities[i]
        rhs[si] = np.array([0, 0, field]) + bare_charge * d[i] / r[i]**3
        for j in range(4):
            if i != j:
                v = sites[i] - sites[j]
                s = np.linalg.norm(v)
                tensor = 3 * np.outer(v, v) / s**5 - np.eye(3) / s**3
                matrix[si, 3 * j:3 * j + 3] = -tensor
    p = np.linalg.solve(matrix, rhs).reshape(4, 3)
    back = 3 * d * np.sum(p * d, axis=1)[:, None] / r[:, None]**5
    back -= p / r[:, None]**3
    dipole = bare_charge * u + p[:, 2].sum()
    return dipole, bare_charge * (field + back[:, 2].sum())


delta = 1e-3
dipole_charge = (cluster(delta, 0)[0] - cluster(-delta, 0)[0]) / (2 * delta)
force_charge = (cluster(0, delta)[1] - cluster(0, -delta)[1]) / (2 * delta)
assert np.isclose(dipole_charge, force_charge, rtol=1e-5)
assert abs(dipole_charge - bare_charge) > 0.01

# Area formula against the full complex index, weak and strong absorption
area_h, area_d = area_formula(M_H, density_cm3), area_formula(M_D, density_cm3)
anh_d = anh_h * M_H / M_D
harmonic_h = line_h + 2 * anh_h
harmonic_d = harmonic_h * np.sqrt(M_H / M_D)
line_d = harmonic_d - 2 * anh_d
numeric_h, peak_h = area_from_index(M_H, line_h, density_cm3)
numeric_d, peak_d = area_from_index(M_D, line_d, density_cm3)
assert np.isclose(numeric_h, area_h, rtol=1e-4)
assert np.isclose(numeric_d, area_d, rtol=1e-4)
assert np.isclose(numeric_d / numeric_h, M_H / M_D, rtol=1e-4)
assert np.isclose(peak_h, 2 * area_h / (np.pi * width), rtol=1e-3)
strong = area_from_index(M_H, line_h, 1e4 * density_cm3)[0]
assert np.isclose(strong, 1e4 * area_h, rtol=1e-4)

# Three-dimensional modes: cubic average and isotope ratio line by line
rng = np.random.default_rng(4)
axes = np.linalg.qr(rng.normal(size=(3, 3)))[0]
stiffness = axes @ np.diag([1.0, 2.0, 4.0]) @ axes.T
charge_tensor = rng.normal(size=(3, 3)) + 2 * np.eye(3)
field_direction = np.array([0.2, 0.5, 0.8])
field_direction /= np.linalg.norm(field_direction)
directions = np.array([np.array(s) * field_direction[list(p)]
                       for p in itertools.permutations(range(3))
                       for s in itertools.product([-1, 1], repeat=3)])


def mode_areas(mass):
    """Integral of omega Im(polarizability) over a window at each line."""
    result, gamma = [], 1e-4
    for w0 in np.sqrt(np.linalg.eigvalsh(stiffness) / mass):
        limit = np.arctan(2 * 0.1 / gamma)
        step = 2 * limit / 4000
        theta = -limit + (np.arange(4000) + 0.5) * step
        w = w0 + gamma / 2 * np.tan(theta)
        dyn = stiffness - (mass * (w**2 + 1j * gamma * w))[:, None, None] * np.eye(3)
        response = charge_tensor @ np.linalg.inv(dyn) @ charge_tensor.T
        mean = np.einsum("da,fab,db->f", directions, response, directions)
        mean /= len(directions)
        result.append(np.sum(w * mean.imag * gamma / 2 / np.cos(theta)**2) * step)
    return np.array(result)


mode_charges = np.linalg.norm(charge_tensor @ np.linalg.eigh(stiffness)[1], axis=0)
areas_light, areas_heavy = mode_areas(1.0), mode_areas(M_D / M_H)
assert np.allclose(areas_light, np.pi * mode_charges**2 / 6, rtol=3e-3)
assert np.allclose(areas_heavy / areas_light, M_H / M_D, rtol=3e-3)

# Harmonic line strength does not depend on temperature
grid = np.linspace(-14, 14, 201)
_, levels, states = solve_grid(1.0, grid, grid**2 / 2)
position = states.T @ (grid[:, None] * states)
for thermal_energy in (0.1, 1.0):
    prob = np.exp(-(levels - levels[0]) / thermal_energy)
    prob /= prob.sum()
    a = np.arange(40)
    net = np.sum((prob[a] - prob[a + 1]) * 2 * (levels[a + 1] - levels[a])
                 * position[a, a + 1]**2)
    assert np.isclose(net, 1, rtol=1e-7)

# Morse well: kick energy, total strength, and share of the fundamental
depth = harmonic_h**2 / (4 * anh_h) / HARTREE
range_a = np.sqrt(2 * M_H * anh_h / HARTREE)
grid = np.linspace(-0.9, 2.1, 181)
morse = depth * (1 - np.exp(-range_a * grid))**2
share, curved, amplitude = {}, {}, {}
for name, mass, line, anh in (("H", M_H, line_h, anh_h), ("D", M_D, line_d, anh_d)):
    ham, levels, states = solve_grid(mass, grid, morse)
    ground, first = states[:, 0], states[:, 1]
    gap = levels[1] - levels[0]
    assert np.isclose(gap * HARTREE, line, rtol=1e-6)
    momentum = 2.0
    kicked = np.exp(1j * momentum * grid) * ground
    gain = np.vdot(kicked, ham @ kicked).real - levels[0]
    assert np.isclose(gain, momentum**2 / (2 * mass), rtol=1e-6)
    elements = states.T @ (grid * ground)
    total = np.sum(2 * mass * (levels - levels[0]) * elements**2)
    assert np.isclose(total, 1, rtol=1e-6)
    share[name] = 2 * mass * gap * elements[1]**2
    assert np.isclose(share[name], 1 - anh / line, rtol=1e-6)
    amplitude[name] = abs(elements[1]) / ANGSTROM
    for sign in (-1, 1):
        dipole = grid + sign * dipole_curvature / ANGSTROM * grid**2 / 2
        curved[name, sign] = 2 * mass * gap * (first @ (dipole * ground))**2

# Moving oxygen: hydrogen-like mode of two coupled masses
spring = M_H * (harmonic_h / HARTREE)**2
anchor = M_O * (oxygen_energy / HARTREE)**2


def pair_strength(mass, partner, hold, partner_charge):
    """Squared dipole derivative for the hydrogen-like normal coordinate."""
    force = np.array([[spring, -spring], [-spring, spring + hold]])
    root = np.sqrt([mass, partner])
    _, vectors = np.linalg.eigh(force / np.outer(root, root))
    mode = vectors[:, np.argmax(abs(vectors[0]))]
    return (np.array([charge, partner_charge]) / root @ mode)**2


for z in (0.0, -charge, oxygen_charge):
    for mass in (M_H, M_D):
        reduced = mass * M_O / (mass + M_O)
        free = reduced * (charge / mass - z / M_O)**2
        assert np.isclose(pair_strength(mass, M_O, 0.0, z), free, rtol=1e-8)
    for partner, hold in ((1e9 * M_O, 0.0), (M_O, 1e8 * spring)):
        ratio = pair_strength(M_D, partner, hold, z) / pair_strength(M_H, partner, hold, z)
        assert np.isclose(ratio, M_H / M_D, rtol=1e-5)

# Free carriers, one per hydrogen, and thermal population
plasma2 = 4 * np.pi * density_cm3 * 1e6 * BOHR**3 / carrier_mass * HARTREE**2
damping = sc.hbar / (carrier_mass * sc.m_e * mobility * 1e-4)
carrier_index = {name: np.sqrt(index**2 - plasma2 / (energy**2 + 1j * damping * energy))
                 for name, energy in (("H", line_h), ("D", line_d))}
background = {name: 4 * np.pi * energy * carrier_index[name].imag / HC_EV_CM
              for name, energy in (("H", line_h), ("D", line_d))}
kt = sc.k * temperature / sc.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("H fundamental energy (input)", line_h, "eV")
show("H Morse quantum w (input)", anh_h, "eV")
show("Refractive index (input)", index)
show("Effective charge of H (input)", charge, "e")
show("Concentration (input)", density_cm3, "cm^-3")
show("Line width, FWHM (input)", width, "eV")
show("H nuclear mass", M_H, "electron masses", 6)
show("D nuclear mass", M_D, "electron masses", 6)
show("Cluster check: bare charge", bare_charge, "e")
show("Cluster check: charge from dipole", dipole_charge, "e", 6)
show("Cluster check: charge from force", force_charge, "e", 6)
show("Area for H, formula", area_h, "eV/cm")
show("Area for H, from complex index", numeric_h, "eV/cm")
show("Area for D, formula", area_d, "eV/cm")
show("Area for D, from complex index", numeric_d, "eV/cm")
show("Area for H, converted", area_h / HC_EV_CM, "cm^-2")
show("Area for D, converted", area_d / HC_EV_CM, "cm^-2")
show("Area ratio D/H, immobile host", area_d / area_h, "", 5)
show("H concentration per unit area", density_cm3 * HC_EV_CM / area_h, "cm^-3 per cm^-2")
show("Peak absorption, H", peak_h, "cm^-1")
show("Peak absorption, D, same width", peak_d, "cm^-1")
show("H harmonic energy", harmonic_h, "eV")
show("D harmonic energy", harmonic_d, "eV")
show("D fundamental energy", line_d, "eV")
show("Morse depth", depth * HARTREE, "eV")
show("Morse range parameter", range_a * ANGSTROM, "1/angstrom")
show("Transition displacement |x01|, H", amplitude["H"], "angstrom")
show("Transition displacement |x01|, D", amplitude["D"], "angstrom")
show("Fundamental share, H", share["H"])
show("Fundamental share, D", share["D"])
show("D/H fundamental ratio, Morse, linear dipole",
     M_H / M_D * share["D"] / share["H"])
show("Relative dipole curvature, magnitude (input)", dipole_curvature, "1/angstrom")
for sign, word in ((-1, "negative"), (1, "positive")):
    show(f"D/H fundamental ratio, {word} dipole curvature",
         M_H / M_D * curved["D", sign] / curved["H", sign])
show("Oxygen mass (input)", M_O * sc.m_e / sc.atomic_mass, "u")
show("Oxygen lattice energy (input)", oxygen_energy, "eV")
for z in (0.0, -charge, oxygen_charge):
    strength_h = pair_strength(M_H, M_O, anchor, z)
    strength_d = pair_strength(M_D, M_O, anchor, z)
    show(f"Oxygen charge {z:g} e: H area / immobile-host area",
         strength_h * M_H / charge**2)
    show(f"Oxygen charge {z:g} e: D/H area ratio", strength_d / strength_h)
show("Carrier effective mass (input)", carrier_mass, "electron masses")
show("Carrier mobility (input)", mobility, "cm2/Vs")
show("Index with carriers at H line", carrier_index["H"].real)
show("Index with carriers at D line", carrier_index["D"].real)
show("D/H area ratio with carrier-shifted index",
     M_H / M_D * carrier_index["H"].real / carrier_index["D"].real)
show("Carrier background at H line", background["H"], "cm^-1", 3)
show("Carrier background at D line", background["D"], "cm^-1", 3)
show("Temperature (input)", temperature, "K")
show("Excited/ground population, H", np.exp(-line_h / kt), "", 2)
show("Excited/ground population, D", np.exp(-line_d / kt), "", 2)
print("every check passed")
```

Running it gives:

```
H fundamental energy (input): 0.41 eV
H Morse quantum w (input): 0.01 eV
Refractive index (input): 1.9
Effective charge of H (input): 0.3 e
Concentration (input): 1e+18 cm^-3
Line width, FWHM (input): 0.001 eV
H nuclear mass: 1836.15 electron masses
D nuclear mass: 3670.48 electron masses
Cluster check: bare charge: 1 e
Cluster check: charge from dipole: 0.979249 e
Cluster check: charge from force: 0.979249 e
Area for H, formula: 0.0009439 eV/cm
Area for H, from complex index: 0.0009439 eV/cm
Area for D, formula: 0.0004722 eV/cm
Area for D, from complex index: 0.0004722 eV/cm
Area for H, converted: 7.613 cm^-2
Area for D, converted: 3.808 cm^-2
Area ratio D/H, immobile host: 0.50025
H concentration per unit area: 1.314e+17 cm^-3 per cm^-2
Peak absorption, H: 0.6009 cm^-1
Peak absorption, D, same width: 0.3006 cm^-1
H harmonic energy: 0.43 eV
D harmonic energy: 0.3041 eV
D fundamental energy: 0.2941 eV
Morse depth: 4.622 eV
Morse range parameter: 2.195 1/angstrom
Transition displacement |x01|, H: 0.07027 angstrom
Transition displacement |x01|, D: 0.0589 angstrom
Fundamental share, H: 0.9756
Fundamental share, D: 0.983
D/H fundamental ratio, Morse, linear dipole: 0.504
Relative dipole curvature, magnitude (input): 1 1/angstrom
D/H fundamental ratio, negative dipole curvature: 0.5125
D/H fundamental ratio, positive dipole curvature: 0.4961
Oxygen mass (input): 16 u
Oxygen lattice energy (input): 0.05 eV
Oxygen charge 0 e: H area / immobile-host area: 0.9393
Oxygen charge 0 e: D/H area ratio: 0.4704
Oxygen charge -0.3 e: H area / immobile-host area: 1.063
Oxygen charge -0.3 e: D/H area ratio: 0.5298
Oxygen charge -2 e: H area / immobile-host area: 1.908
Oxygen charge -2 e: D/H area ratio: 0.801
Carrier effective mass (input): 0.2 electron masses
Carrier mobility (input): 100 cm2/Vs
Index with carriers at H line: 1.889
Index with carriers at D line: 1.88
D/H area ratio with carrier-shifted index: 0.5028
Carrier background at H line: 62.4 cm^-1
Carrier background at D line: 120 cm^-1
Temperature (input): 300 K
Excited/ground population, H: 1.3e-07
Excited/ground population, D: 1.1e-05
every check passed
```
